# Stark effect and polarisability of a strictly two-dimensional hydrogenic donor: a program that tests the result

```python
# Result under test: a strictly two-dimensional hydrogenic donor,
#   H = -(1/2) Laplacian - 1/r + F x   (effective atomic units),
# has ground energy -2 - alpha F^2/2 + O(F^4) with alpha = 21/128.
# Symbols: r, x in-plane distance and coordinate; F field; m angular number;
# a_star, ha_star effective Bohr radius and Hartree; beta basis decay constant.
# The program also sizes effects that the strict model leaves out.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, struve, y0

# ---------- symbolic check of the first-order wave function ----------
X, Y = sp.symbols("x y", real=True)
R = sp.sqrt(X**2 + Y**2)
psi0 = sp.sqrt(8 / sp.pi) * sp.exp(-2 * R)
psi1 = -X * (sp.Rational(3, 16) + R / 4) * psi0


def shifted_hamiltonian(f):
    return -(sp.diff(f, X, 2) + sp.diff(f, Y, 2)) / 2 - f / R + 2 * f


for point in [(1, 2), (-3, 1), (sp.Rational(1, 5), sp.Rational(1, 7))]:
    values = {X: point[0], Y: point[1]}
    assert abs(sp.N(shifted_hamiltonian(psi0).subs(values), 30)) < 1e-20
    residual = shifted_hamiltonian(psi1) + X * psi0
    assert abs(sp.N(residual.subs(values), 30)) < 1e-20

rad = sp.symbols("r", positive=True)
ang = sp.symbols("phi", real=True)
g_rad = -(3 * rad / 16 + rad**2 / 4)
angular = sp.integrate(sp.cos(ang)**2, (ang, 0, 2 * sp.pi))
norm = sp.integrate(2 * sp.pi * rad * 8 / sp.pi * sp.exp(-4 * rad),
                    (rad, 0, sp.oo))
second_energy = sp.simplify(angular * sp.integrate(
    8 / sp.pi * sp.exp(-4 * rad) * rad**2 * g_rad, (rad, 0, sp.oo)))
alpha_exact = -2 * second_energy
assert sp.simplify(norm - 1) == 0
assert alpha_exact == sp.Rational(21, 128)
alpha = float(alpha_exact)

# ---------- radial Laguerre basis, orthonormal with weight r dr ----------
nodes, weights = np.polynomial.legendre.leggauss(400)
unit_s, unit_w = (nodes + 1) / 2, weights / 2
SIZE = 26


def radial_grid(beta):
    extent = 140 / beta
    r = extent * unit_s**2
    return r, 2 * extent * unit_s * unit_w * r


def radial_basis(m, beta):
    r, measure = radial_grid(beta)
    envelope = np.exp(m * np.log(r) - beta * r)
    phi, slope = [], []
    for k in range(SIZE):
        lag = eval_genlaguerre(k, 2 * m + 1, 2 * beta * r)
        dlag = np.zeros_like(r)
        if k > 0:
            dlag = -2 * beta * eval_genlaguerre(k - 1, 2 * m + 2, 2 * beta * r)
        f = envelope * lag
        df = envelope * ((m / r - beta) * lag + dlag)
        size = np.sqrt(np.sum(measure * f * f))
        phi.append(f / size)
        slope.append(df / size)
    return np.array(phi), np.array(slope)


def kinetic(m, beta, phi, slope):
    r, measure = radial_grid(beta)
    return 0.5 * ((slope * measure) @ slope.T
                  + m**2 * (phi * measure / r**2) @ phi.T)


def donor(potential, beta):
    """Ground energy, p energies, terms of the polarisability sum, <x^2>."""
    r, measure = radial_grid(beta)
    v = potential(r)
    solved = []
    for m in (0, 1):
        phi, slope = radial_basis(m, beta)
        h = kinetic(m, beta, phi, slope) + (phi * measure * v) @ phi.T
        energy, vectors = eigh(h)
        solved.append((energy, vectors.T @ phi))
    ground = solved[0][1][0]
    p_energy, p_states = solved[1]
    dipole = p_states @ (measure * r * ground) / np.sqrt(2)
    terms = 2 * dipole**2 / (p_energy - solved[0][0][0])
    x_squared = 0.5 * np.sum(measure * r**2 * ground**2)
    return solved[0][0][0], p_energy, terms, x_squared


e_ground, e_p, sum_terms, x_sq = donor(lambda r: -1 / r, 1.5)
alpha_sum = sum_terms.sum()
first_p_part = sum_terms[0]
closure_bound = 2 * x_sq / (e_p[0] - e_ground)
assert abs(e_ground + 2) < 1e-8
assert abs(e_p[0] + 2 / 9) < 1e-6
assert abs(alpha_sum - alpha) < 1e-7
assert abs(x_sq - 3 / 16) < 1e-7
assert abs(closure_bound - 27 / 128) < 1e-6
assert first_p_part < alpha < closure_bound

# ---------- full Stark problem: finite field and complex scaling ----------
CHANNELS, BETA = 14, 2.0
total = CHANNELS * SIZE
t_mat, c_mat, x_mat = (np.zeros((total, total)) for _ in range(3))
grid_r, grid_measure = radial_grid(BETA)
bases = [radial_basis(m, BETA) for m in range(CHANNELS)]
for m in range(CHANNELS):
    here = slice(m * SIZE, (m + 1) * SIZE)
    phi, slope = bases[m]
    t_mat[here, here] = kinetic(m, BETA, phi, slope)
    c_mat[here, here] = (phi * grid_measure / grid_r) @ phi.T
    if m + 1 < CHANNELS:
        above = slice((m + 1) * SIZE, (m + 2) * SIZE)
        factor = 1 / np.sqrt(2) if m == 0 else 0.5
        block = factor * (phi * grid_measure * grid_r) @ bases[m + 1][0].T
        x_mat[here, above] = block
        x_mat[above, here] = block.T


def stark_energy(field, theta):
    """Complex energy of the ground resonance after r -> r exp(i theta)."""
    turn = np.exp(1j * theta)
    h = t_mat / turn**2 - c_mat / turn + field * turn * x_mat
    factors = lu_factor(h - (-2.02) * np.eye(total))
    vector = np.zeros(total, complex)
    vector[0] = 1
    for _ in range(14):
        vector = lu_solve(factors, vector)
        vector /= np.linalg.norm(vector)
    return (vector @ h @ vector) / (vector @ vector)


f_small = np.array([0.04, 0.08])
curvature = np.array([(stark_energy(f, 0.0).real + 2) / f**2 for f in f_small])
alpha_field = -2 * (4 * curvature[0] - curvature[1]) / 3
quartic = (curvature[1] - curvature[0]) / (f_small[1]**2 - f_small[0]**2)
assert abs(alpha_field - alpha) < 1e-6


def weak_field_rate(f):
    return 64 / np.sqrt(2 * np.pi * f) * np.exp(-16 / (3 * f))


ratios = []
for f in (0.3, 0.4):
    width_a = -2 * stark_energy(f, 0.30).imag
    width_b = -2 * stark_energy(f, 0.40).imag
    assert abs(width_a / width_b - 1) < 0.02
    ratios.append(width_b / weak_field_rate(f))
rate_limit = 4 * ratios[0] - 3 * ratios[1]  # linear extrapolation to F = 0
assert abs(ratios[0] - 1) < abs(ratios[1] - 1)
# the neglected quadratic term in F is a few per cent at these fields
assert abs(rate_limit - 1) < 0.15

# ---------- worked example: donor in a GaAs quantum-well channel ----------
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
mass, eps, eps_inf = 0.067, 12.9, 10.9
well_nm, barrier_ev, gap_ev, phonon_ev = 5.0, 0.25, 1.5, 0.036
field_mv_cm, temp = 0.002, 4.2
a_star = eps * bohr_nm / mass
ha_star = mass * hartree_ev / eps**2
field_unit = ha_star / a_star * 10  # 1 V/nm = 10 MV/cm
field = field_mv_cm / field_unit
shift_mev = -0.5 * alpha * field**2 * ha_star * 1e3
dipole_enm = alpha * field * a_star
volume_nm3 = alpha * a_star**3
alpha_si = 4 * np.pi * const.epsilon_0 * eps * volume_nm3 * 1e-27
shift_si = -0.5 * alpha_si * (field_mv_cm * 1e8)**2 / const.e * 1e3
assert abs(shift_si / shift_mev - 1) < 1e-6

# lowest subband of the finite well and the averaged donor potential
h2m = hartree_ev * bohr_nm**2 / (2 * mass)
k_max = np.sqrt(barrier_ev / h2m)
k_well = brentq(lambda k: k * np.tan(k * well_nm / 2)
                - np.sqrt(k_max**2 - k**2),
                1e-6, min(k_max, np.pi / well_nm) * (1 - 1e-10))
decay = np.sqrt(k_max**2 - k_well**2)
subband_ev = h2m * k_well**2
edge = np.cos(k_well * well_nm / 2)**2
z_norm = well_nm / 2 + np.sin(k_well * well_nm) / (2 * k_well) + edge / decay
outside = edge / decay / z_norm


def subband_density(z):
    inside = np.cos(k_well * z)**2
    tail = edge * np.exp(-2 * decay * np.maximum(z - well_nm / 2, 0))
    return np.where(z < well_nm / 2, inside, tail) / z_norm


assert abs(2 * quad(subband_density, 0, 60, points=[well_nm / 2],
                    limit=200)[0] - 1) < 1e-6


def averaged_potential(r, squeeze=1.0):
    # z = r sinh(t) removes the logarithmic peak at small r
    scale = squeeze / a_star
    z_max = (well_nm / 2 + 15 / decay) * scale
    t_max = np.arcsinh(z_max / r)
    z = r[:, None] * np.sinh(t_max[:, None] * unit_s[None, :])
    return -2 * t_max * (subband_density(z / scale) / scale @ unit_w)


thin = donor(lambda r: averaged_potential(r, 1e-3), 2.0)
assert abs(thin[2].sum() / alpha - 1) < 0.05
real_well = donor(averaged_potential, 1.5)
check_well = donor(averaged_potential, 2.0)
alpha_well = real_well[2].sum()
assert abs(alpha_well / check_well[2].sum() - 1) < 2e-3
bind_well = -real_well[0]
exponent_2d = 16 / (3 * field)
exponent_well = 2 * (2 * bind_well)**1.5 / (3 * field)
lifetime_s = const.hbar / (weak_field_rate(field) * ha_star * const.e)
quartic_part = quartic * field**2 / (-alpha / 2)

# mass changes: two-band nonparabolicity and second-order 2D polaron
mass_np = 2 * subband_ev / gap_ev
coupling = (1 / eps_inf - 1 / eps) * np.sqrt(mass * hartree_ev
                                             / (2 * phonon_ev))
mass_pol = coupling * 2 * quad(lambda q: q**2 / (1 + q**2)**3, 0, np.inf)[0]
kt_mev = const.k * temp / const.e * 1e3
kt_room = const.k * 300 / const.e * 1e3
density_cm2 = 1 / (10 * a_star * 1e-7)**2

# ---------- contrast: monolayer with Rytova-Keldysh screening ----------
m_mono, k_mono, r0_nm = 0.5, 4.5, 4.0
a_mono = k_mono * bohr_nm / m_mono
ha_mono = m_mono * hartree_ev / k_mono**2
rho = r0_nm / k_mono / a_mono


def keldysh(r, length=rho):
    return -np.pi / (2 * length) * (struve(0, r / length) - y0(r / length))


hankel = mp.quadosc(lambda q: mp.besselj(0, q) / (1 + q), [0, mp.inf], omega=1)
assert abs(float(hankel) + keldysh(1.0, 1.0)) < 1e-4
mono = donor(keldysh, 0.8)
mono_check = donor(keldysh, 1.2)
alpha_mono = mono[2].sum()
assert abs(alpha_mono / mono_check[2].sum() - 1) < 2e-3

# ---------- output ----------
print("EFFECTIVE ATOMIC UNITS")
print(f"alpha, exact: {alpha_exact} = {alpha:.7f}")
print(f"second-order energy / F^2: {second_energy}")
print(f"alpha, sum over states: {alpha_sum:.7f}")
print(f"alpha, finite field: {alpha_field:.7f}")
print(f"lowest p level: {e_p[0]:.5f}")
print(f"<x^2>: {x_sq:.5f}")
print(f"first p state's part of alpha: {first_p_part:.5f}")
print(f"same, share of alpha: {100 * first_p_part / alpha:.1f} %")
print(f"closure upper bound: {closure_bound:.5f}")
print(f"F^4 energy coefficient: {quartic:.5f}")
print(f"width / weak-field rate, F=0.3: {ratios[0]:.3f}")
print(f"width / weak-field rate, F=0.4: {ratios[1]:.3f}")
print(f"same, extrapolated to F=0: {rate_limit:.3f}")
print("GaAs WELL, INPUTS (rough)")
print(f"mass: {mass} m_e; static eps: {eps}; optical eps: {eps_inf}")
print(f"width: {well_nm} nm; barrier: {barrier_ev} eV")
print(f"gap: {gap_ev} eV; phonon: {phonon_ev} eV")
print(f"field: {field_mv_cm} MV/cm; temperature: {temp} K")
print("STRICT 2D RESULTS")
print(f"effective Bohr radius: {a_star:.3f} nm")
print(f"effective Hartree: {ha_star * 1e3:.3f} meV")
print(f"field unit: {field_unit:.5f} MV/cm")
print(f"reduced field: {field:.4f}")
print(f"binding energy: {2 * ha_star * 1e3:.2f} meV")
print(f"gap to first p level: {16 / 9 * ha_star * 1e3:.2f} meV")
print(f"alpha/(4 pi eps0 eps): {volume_nm3:.1f} nm^3")
print(f"alpha, SI: {alpha_si:.3e} C m^2/V")
print(f"Stark shift: {shift_mev:.5f} meV")
print(f"induced dipole: {dipole_enm:.4f} e nm")
print("NEGLECTED EFFECTS")
print(f"subband energy: {subband_ev:.4f} eV")
print(f"probability in barriers: {100 * outside:.1f} %")
print(f"finite-width binding: {bind_well * ha_star * 1e3:.2f} meV")
print(f"finite-width alpha: {alpha_well:.4f} eff. a.u.")
print(f"finite-width alpha / strict alpha: {alpha_well / alpha:.2f}")
print(f"finite-width shift: {shift_mev * alpha_well / alpha:.4f} meV")
print(f"quartic / quadratic shift: {100 * quartic_part:.2f} %")
print(f"tunnel exponent, strict 2D: {exponent_2d:.1f}")
print(f"tunnel exponent, finite width: {exponent_well:.1f}")
print(f"strict 2D tunnel lifetime: {lifetime_s:.1e} s")
print(f"nonparabolic mass rise: {100 * mass_np:.1f} %")
print(f"its change of alpha: {100 * ((1 + mass_np)**-3 - 1):.0f} %")
print(f"Froehlich coupling: {coupling:.4f}")
print(f"polaron mass rise: {100 * mass_pol:.1f} %")
print(f"its change of alpha: {100 * ((1 + mass_pol)**-3 - 1):.0f} %")
print(f"kT at {temp} K: {kt_mev:.3f} meV; at 300 K: {kt_room:.1f} meV")
print(f"density at spacing 10 a*: {density_cm2:.1e} cm^-2")
print("MONOLAYER CONTRAST (rough MoS2 in hBN)")
print(f"mass: {m_mono} m_e; kappa: {k_mono}; r0: {r0_nm} nm")
print(f"effective Bohr radius: {a_mono:.3f} nm")
print(f"strict 2D binding: {2 * ha_mono:.3f} eV")
print(f"Rytova-Keldysh binding: {-mono[0] * ha_mono:.3f} eV")
print(f"Rytova-Keldysh alpha: {alpha_mono:.3f} eff. a.u.")
print(f"ratio to 21/128: {alpha_mono / alpha:.1f}")
print("all good")
```

Output:

```
EFFECTIVE ATOMIC UNITS
alpha, exact: 21/128 = 0.1640625
second-order energy / F^2: -21/256
alpha, sum over states: 0.1640625
alpha, finite field: 0.1640620
lowest p level: -0.22222
<x^2>: 0.18750
first p state's part of alpha: 0.06674
same, share of alpha: 40.7 %
closure upper bound: 0.21094
F^4 energy coefficient: -0.02207
width / weak-field rate, F=0.3: 0.830
width / weak-field rate, F=0.4: 0.772
same, extrapolated to F=0: 1.005
GaAs WELL, INPUTS (rough)
mass: 0.067 m_e; static eps: 12.9; optical eps: 10.9
width: 5.0 nm; barrier: 0.25 eV
gap: 1.5 eV; phonon: 0.036 eV
field: 0.002 MV/cm; temperature: 4.2 K
STRICT 2D RESULTS
effective Bohr radius: 10.189 nm
effective Hartree: 10.956 meV
field unit: 0.01075 MV/cm
reduced field: 0.1860
binding energy: 21.91 meV
gap to first p level: 19.48 meV
alpha/(4 pi eps0 eps): 173.5 nm^3
alpha, SI: 2.491e-34 C m^2/V
Stark shift: -0.03109 meV
induced dipole: 0.3109 e nm
NEGLECTED EFFECTS
subband energy: 0.0832 eV
probability in barriers: 14.1 %
finite-width binding: 13.33 meV
finite-width alpha: 0.6430 eff. a.u.
finite-width alpha / strict alpha: 3.92
finite-width shift: -0.1219 meV
quartic / quadratic shift: 0.93 %
tunnel exponent, strict 2D: 28.7
tunnel exponent, finite width: 13.6
strict 2D tunnel lifetime: 2.9e-03 s
nonparabolic mass rise: 11.1 %
its change of alpha: -27 %
Froehlich coupling: 0.0716
polaron mass rise: 2.8 %
its change of alpha: -8 %
kT at 4.2 K: 0.362 meV; at 300 K: 25.9 meV
density at spacing 10 a*: 9.6e+09 cm^-2
MONOLAYER CONTRAST (rough MoS2 in hBN)
mass: 0.5 m_e; kappa: 4.5; r0: 4.0 nm
effective Bohr radius: 0.476 nm
strict 2D binding: 1.344 eV
Rytova-Keldysh binding: 0.262 eV
Rytova-Keldysh alpha: 13.334 eff. a.u.
ratio to 21/128: 81.3
all good
```
